# Mobility limited by vertical charge pairs near a two-dimensional channel: a numerical check

```python
"""
Result under test: vertical pairs of opposite charges near a 2D channel,
without carrier screening, act at small momentum transfer as contact
scatterers of strength V0 = 2 pi s / kappa. In the Born
approximation, and for independent collisions, the degenerate mobility is then
mu0 = 1 / (mass^2 N V0^2), independent of carrier density. Both assumptions
fail towards zero carrier density.
Hartree atomic units inside; engineering units in the printout.
  d, s   : distance of the nearer charge from the plane, pair length
  zbar   : d + s/2, mean distance of the pair
  N, n   : areal densities of pairs and of carriers
  kappa  : relative permittivity; g : spin times valley degeneracy
  q_tf   : Thomas-Fermi wave number g mass / kappa
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import j0, jv, yv, jvp, yvp, gammaln

bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
time_au = const.physical_constants["atomic unit of time"][0]
nm = 1e-9 / bohr
per_cm2 = 1e4 * bohr**2
mobility_cm2 = bohr**2 * const.e / const.hbar * 1e4
kelvin = const.k / const.e / hartree_ev

# Rough model inputs: monolayer InSe between HfO2 layers
mass, g, kappa = 0.18, 2, 20.0
d, s = 0.5 * nm, 0.2 * nm
N, n_work = 1e13 * per_cm2, 1e12 * per_cm2
layer_thickness, layer_eps, gap_ev = 0.8 * nm, 8.0, 2.0

zbar = d + s / 2
V0 = 2 * np.pi * s / kappa
mu0 = 1 / (mass**2 * N * V0**2)
q_tf = g * mass / kappa


def fermi_k(n):
    return np.sqrt(4 * np.pi * n / g)


def pair_shape(q):
    """V(q)/V0 for the unscreened pair."""
    return np.exp(-q * d) * (-np.expm1(-q * s)) / (q * s)


nodes, weights = np.polynomial.legendre.leggauss(200)
theta = np.pi * (nodes + 1) / 2
theta_weight = np.pi * weights / 2


def mobility_ratio(k, screening=0.0, extra=None):
    """mu/mu0 from the full angular integral at wave number k."""
    k = np.asarray(k, dtype=float)
    q = 2 * k[..., None] * np.sin(theta / 2)
    v = pair_shape(q) * q / (q + screening)
    if extra is not None:
        v = v * extra(q)
    rate = np.sum(theta_weight * (1 - np.cos(theta)) * v**2, axis=-1) / np.pi
    return 1 / rate


k_work = float(fermi_k(n_work))

# Fourier transform of the real-space potential, by panel quadrature
def pair_potential(r):
    return (1 / np.hypot(r, d) - 1 / np.hypot(r, d + s)) / kappa


x20, w20 = np.polynomial.legendre.leggauss(20)
q_test = 2 * k_work
edges = np.arange(0, 400 / q_test, 10.0)
r_grid = edges[:, None] + 5 * (x20 + 1)
transform = 2 * np.pi * np.sum(5 * w20 * r_grid * pair_potential(r_grid)
                               * j0(q_test * r_grid))
assert abs(transform / (V0 * pair_shape(q_test)) - 1) < 1e-5

# Small-q expansion, symbolically
Q, D, S = sp.symbols("Q D S", positive=True)
series = sp.series((sp.exp(-Q * D) - sp.exp(-Q * (D + S))) / Q, Q, 0, 2)
assert sp.expand(series.removeO() - S * (1 - Q * (D + S / 2))) == 0


# Transport cross-section from the radial Schroedinger equation
def phase_shift(l, k, strength):
    def u(r):
        return 2 * mass * strength * pair_potential(r)

    def radial(r, y):
        return [y[1], -y[1] / r + (l * l / r**2 + u(r) - k * k) * y[0]]

    r0, r1 = 0.5, 60 / k
    start = np.exp(l * np.log(k * r0 / 2) - gammaln(l + 1))
    slope = start * (l / r0 + (u(0.0) - k * k) * r0 / (2 * (l + 1)))
    sol = solve_ivp(radial, (r0, r1), [start, slope], method="DOP853",
                    rtol=1e-11, atol=1e-30)
    f, df = sol.y[0, -1], sol.y[1, -1]
    x = k * r1
    return np.arctan((k * jvp(l, x) * f - jv(l, x) * df)
                     / (k * yvp(l, x) * f - yv(l, x) * df))


def wave_rate(k, strength):
    """Scattering rate per pair density, N v sigma_tr / N."""
    delta = np.array([phase_shift(l, k, strength) for l in range(8)])
    sigma = 4 / k * np.sum(np.sin(np.diff(delta))**2)
    return k / mass * sigma


born_rate = mass * V0**2 / float(mobility_ratio(k_work))
weak = 0.02
weak_rate = (wave_rate(k_work, weak) + wave_rate(k_work, -weak)) / 2
weak_ratio = weak_rate / (weak**2 * born_rate)
assert abs(weak_ratio - 1) < 2e-3   # remainder is second order in strength
repulsive = born_rate / wave_rate(k_work, 1.0)
attractive = born_rate / wave_rate(k_work, -1.0)

# First density correction and strong-screening law
k_small = 1e-5 / zbar
slope_num = (float(mobility_ratio(k_small)) - 1) / (k_small * zbar)
assert abs(slope_num / (32 / (3 * np.pi)) - 1) < 1e-3
k_tiny = 1e-6 / zbar
strong = float(mobility_ratio(k_tiny, 1e4 * k_tiny))
assert abs(strong / (1e8 / 3) - 1) < 1e-3

# Static response at q = k_F by a direct momentum sum (units k_F = mass = 1);
# the small imaginary energy shifts the result by somewhat under one percent
k_mid = (np.arange(1000) + 0.5) / 1000
angle = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
inverse = np.mean((1 / (0.5 + k_mid[:, None] * np.cos(angle) + 0.005j)).real,
                  axis=1)
response = 2 * g * np.sum(k_mid * inverse) / 1000 / (2 * np.pi)
response_ratio = response / (g / (2 * np.pi))
assert abs(response_ratio - 1) < 0.02

# SI formula against the atomic-unit one
V0_si = const.e**2 * (s * bohr) / (2 * const.epsilon_0 * kappa)
mu0_si = const.e * const.hbar**3 / ((mass * const.m_e)**2
                                   * (N / bohr**2) * V0_si**2)
assert abs(mu0_si * 1e4 / (mu0 * mobility_cm2) - 1) < 1e-6


# Channel layer with its own permittivity, potential at its centre
def slab_factor(q):
    h = q * layer_thickness / 2
    return np.exp(h) / (np.cosh(h) + layer_eps / kappa * np.sinh(h))


h = q_test * layer_thickness / 2
ch, sh = np.cosh(h), np.sinh(h)
# unknowns: reflected wave, cosh and sinh amplitudes, transmitted wave
matching = np.array([[-1, ch, sh, 0],
                     [kappa, layer_eps * sh, layer_eps * ch, 0],
                     [0, ch, -sh, -1],
                     [0, -layer_eps * sh, layer_eps * ch, -kappa]])
amplitudes = np.linalg.solve(matching, np.array([1, kappa, 0, 0]))
assert abs(amplitudes[1] * np.exp(h) / slab_factor(q_test) - 1) < 1e-10


# Thermal average of the unscreened relaxation time
def thermal_ratio(temperature):
    kt = temperature * kelvin
    e_f = k_work**2 / (2 * mass)
    chem = e_f + kt * np.log(-np.expm1(-e_f / kt))
    low, high = max(1e-9, chem - 30 * kt), max(chem, 0) + 30 * kt
    energy = np.linspace(low, high, 4001)
    weight = energy / np.cosh((energy - chem) / (2 * kt))**2
    ratio = mobility_ratio(np.sqrt(2 * mass * energy))
    return np.sum(weight * ratio) / np.sum(weight)


bare = float(mobility_ratio(k_work))
thermal_4, thermal_300 = thermal_ratio(4.0), thermal_ratio(300.0)
assert abs(thermal_4 / bare - 1) < 0.01

# Two-band dispersion: mass k/(dE/dk) at the Fermi level
gap = gap_ev / hartree_ev
def band(k):
    return gap / 2 * (np.sqrt(1 + 2 * k * k / (mass * gap)) - 1)


dk = 1e-3 * k_work
mass_fermi = k_work * 2 * dk / (band(k_work + dk) - band(k_work - dk))
nonparabolic = (mass / mass_fermi)**2

lowest = minimize_scalar(
    lambda x: float(mobility_ratio(fermi_k(10**x * per_cm2), q_tf)),
    bounds=(10, 14), method="bounded")
assert 10.1 < lowest.x < 13.9

print("INPUTS (rough, InSe monolayer between HfO2)")
print(f"mass = {mass} m_e, g = {g}, kappa = {kappa}")
print(f"d = {d/nm:.2f} nm, s = {s/nm:.2f} nm, zbar = {zbar/nm:.2f} nm")
print(f"pair density N = {N/per_cm2:.1e} cm^-2")
print(f"carrier density n = {n_work/per_cm2:.1e} cm^-2")
print(f"layer: {layer_thickness/nm:.1f} nm, eps {layer_eps}, gap {gap_ev} eV")
print("IDEAL LIMIT")
print(f"V0 = {V0:.4f} hartree bohr^2 = {V0*hartree_ev/nm**2:.4f} eV nm^2")
print(f"mu0 = {mu0:.4e} a.u. = {mu0*mobility_cm2:.0f} cm^2/Vs")
print(f"tau0 = {mu0*mass*time_au*1e12:.3f} ps")
print("SCALES AT n")
print(f"k_F = {k_work*nm:.4f} nm^-1, q_TF = {q_tf*nm:.4f} nm^-1")
print(f"E_F = {k_work**2/(2*mass)*hartree_ev*1e3:.2f} meV")
print(f"kT at 4 K = {4*kelvin*hartree_ev*1e3:.3f} meV")
print(f"kT at 300 K = {300*kelvin*hartree_ev*1e3:.2f} meV")
print(f"k_F zbar = {k_work*zbar:.4f}, 2 k_F (d+s) = {2*k_work*(d+s):.4f}")
print(f"q_TF/(2 k_F) = {q_tf/(2*k_work):.4f}, q_TF zbar = {q_tf*zbar:.4f}")
print(f"k_F times mean free path, mu0: {k_work**2*mu0:.1f}")
print("MOBILITY AGAINST DENSITY (cm^2/Vs)")
print("n (cm^-2) | k_F (nm^-1) | unscreened | /mu0 | screened | /mu0")
for n_cm in (1e11, 3e11, 1e12, 3e12, 1e13):
    kf = float(fermi_k(n_cm * per_cm2))
    a, b = float(mobility_ratio(kf)), float(mobility_ratio(kf, q_tf))
    print(f"{n_cm:.0e} | {kf*nm:.4f} | {a*mu0*mobility_cm2:.0f} | {a:.3f}"
          f" | {b*mu0*mobility_cm2:.0f} | {b:.3f}")
print(f"screened minimum at n = {10**lowest.x:.2e} cm^-2")
print(f"screened minimum mobility = {lowest.fun*mu0*mobility_cm2:.0f} cm^2/Vs"
      f" = {lowest.fun:.3f} mu0")
print("NEGLECTED EFFECTS AT n (mobility factors, unscreened unless stated)")
print(f"finite q, full integral: {bare:.4f}")
print(f"finite q, first order only: {1+32/(3*np.pi)*k_work*zbar:.4f}")
screened = float(mobility_ratio(k_work, q_tf))
print(f"screening, on top of finite q: {screened/bare:.4f}")
print(f"beyond Born, repulsive pair: {repulsive:.4f}")
print(f"beyond Born, attractive pair: {attractive:.4f}")
mismatch = float(mobility_ratio(k_work, extra=slab_factor)) / bare
print(f"layer permittivity mismatch: {mismatch:.4f}")
print(f"nonparabolic band, change of mass only: {nonparabolic:.4f}")
print(f"thermal smearing, 4 K: {thermal_4/bare:.4f}")
print(f"thermal smearing, 300 K: {thermal_300/bare:.4f}")
print("CHECKS")
print(f"Born parameter mass V0/2 = {mass*V0/2:.4f}")
print(f"weak-pair wave rate / Born rate = {weak_ratio:.5f}")
print(f"density slope: numeric {slope_num:.4f}, 32/(3 pi) {32/(3*np.pi):.4f}")
print(f"static response / (g m/2 pi) at q = k_F: {response_ratio:.4f}")
print("all tests passed")
```

Printed output:

```
INPUTS (rough, InSe monolayer between HfO2)
mass = 0.18 m_e, g = 2, kappa = 20.0
d = 0.50 nm, s = 0.20 nm, zbar = 0.60 nm
pair density N = 1.0e+13 cm^-2
carrier density n = 1.0e+12 cm^-2
layer: 0.8 nm, eps 8.0, gap 2.0 eV
IDEAL LIMIT
V0 = 1.1873 hartree bohr^2 = 0.0905 eV nm^2
mu0 = 7.8180e+04 a.u. = 3326 cm^2/Vs
tau0 = 0.340 ps
SCALES AT n
k_F = 0.2507 nm^-1, q_TF = 0.3402 nm^-1
E_F = 13.30 meV
kT at 4 K = 0.345 meV
kT at 300 K = 25.85 meV
k_F zbar = 0.1504, 2 k_F (d+s) = 0.3509
q_TF/(2 k_F) = 0.6785, q_TF zbar = 0.2041
k_F times mean free path, mu0: 13.8
MOBILITY AGAINST DENSITY (cm^2/Vs)
n (cm^-2) | k_F (nm^-1) | unscreened | /mu0 | screened | /mu0
1e+11 | 0.0793 | 3907 | 1.175 | 48693 | 14.640
3e+11 | 0.1373 | 4391 | 1.320 | 27025 | 8.125
1e+12 | 0.2507 | 5508 | 1.656 | 18463 | 5.551
3e+12 | 0.4342 | 7901 | 2.375 | 17731 | 5.331
1e+13 | 0.7927 | 15614 | 4.694 | 26195 | 7.876
screened minimum at n = 2.00e+12 cm^-2
screened minimum mobility = 17313 cm^2/Vs = 5.205 mu0
NEGLECTED EFFECTS AT n (mobility factors, unscreened unless stated)
finite q, full integral: 1.6560
finite q, first order only: 1.5106
screening, on top of finite q: 3.3521
beyond Born, repulsive pair: 1.1435
beyond Born, attractive pair: 0.8776
layer permittivity mismatch: 0.8377
nonparabolic band, change of mass only: 0.9741
thermal smearing, 4 K: 1.0005
thermal smearing, 300 K: 1.7110
CHECKS
Born parameter mass V0/2 = 0.1069
weak-pair wave rate / Born rate = 1.00001
density slope: numeric 3.3954, 32/(3 pi) 3.3953
static response / (g m/2 pi) at q = k_F: 0.9942
all tests passed
```
